# Why does kinetic theory give $\kappa\sim N^{2/5}$ for the FPUT-β chain, and what is the number at βT = 1?

**Question.** I have a classical FPUT-β chain with no mean tension,

$$H=\sum_j\left[\frac{p_j^2}{2m}+\frac K2 r_j^2+\frac\beta4 r_j^4\right],\qquad r_j=q_{j+1}-q_j .$$

It is a model system with assumed parameters: mass $m$ = 30 amu, spring constant $K$ = 5 N/m and lattice spacing $a$ = 0.3 nm. The temperature is 300 K, and $\beta$ is set so that $b=\beta k_BT/K^2$ equals 1 (this is "βT = 1" in units where $K=k_B=1$). Using the renormalised phonon frequency, how do I find

1. the kinetic time scale,
2. the phonon relaxation rate at small wave number,
3. the conductivity for $N$ = 10000 and $N$ = 100000 sites?

I cut the Green–Kubo integral off at the time $t_N=Na/c$ that sound needs to cross the chain.

---

**Answer.** The route is: four-phonon scattering gives a rate $\propto k^{5/3}$, this gives a current correlation $\propto t^{-3/5}$, and the cutoff turns that into $N^{2/5}$. Here $k\in(0,2\pi)$ is the phase per site, so it has no unit. The conductivity is one-dimensional: power $=-\kappa\,dT/dx$, so $\kappa$ has the unit W m/K.

## 1. Renormalised frequency and kinetic time

For Gaussian $r$, the quadratic part of $r^4$ is $6\langle r^2\rangle r^2$. The quartic energy therefore stiffens the spring to

$$\tilde K=K+3\beta\langle r^2\rangle,\qquad \langle r^2\rangle=\frac{k_BT}{\tilde K}.$$

With $x=\tilde K/K$ this reads $x^2-x-3b=0$, and the positive root is

$$x=\frac{1+\sqrt{1+12b}}2 .$$

The phonon frequency is $\Omega_k=\Omega_m\sin(k/2)$ with $\Omega_m=2\sqrt{\tilde K/m}$, and the sound speed is $c=a\sqrt{\tilde K/m}=a\Omega_m/2$. The remaining coupling is measured by

$$\varepsilon=\frac{\beta k_BT}{\tilde K^2}=\frac b{x^2}.$$

The numbers are:

| Quantity | Value |
|---|---|
| $\beta$ | 6.04 × 10²¹ J/m⁴ |
| $\tilde K/K$ | 2.30 |
| $\tilde K$ | 11.5 N/m |
| $\Omega_m$ | 3.04 × 10¹³ s⁻¹ |
| $c$ | 4560 m/s |
| $\varepsilon$ | 0.189 |

Section 2 shows that every rate carries the factor $\varepsilon^2\Omega_m$, so the kinetic time is

$$t_{\rm kin}=\frac1{\varepsilon^2\Omega_m},$$

which is 0.925 ps. For $b\to0$ one has $x\to1$ and $\varepsilon\to b$, so $\Omega_m t_{\rm kin}\to b^{-2}$: this is the $(\beta T)^{-2}$ scale. At the present $b$ the renormalised coupling takes the place of $b$, and $\Omega_m t_{\rm kin}$ is 28.1.

## 2. The relaxation rate

**Coupling.** Define amplitudes $a_k$ by

$$Q_k=\frac{a_k+a^*_{-k}}{\sqrt{2m\Omega_k}},$$

so that the harmonic energy is $\sum_k\Omega_k|a_k|^2$. Each factor $r$ brings $|e^{ik}-1|/\sqrt{2m\Omega_k}=\sqrt{\Omega_k/2\tilde K}$. Six of the orderings in $r^4$ contain two $a$ and two $a^*$, hence

$$H_4=\frac12\sum T_{12,34}\,a_1^*a_2^*a_3a_4,\qquad |T_{12,34}|=\frac{3\beta}{4N\tilde K^2}\sqrt{\Omega_1\Omega_2\Omega_3\Omega_4},$$

with $k_1+k_2=k_3+k_4$ modulo $2\pi$. As a check on the coefficient, the pairings inside $H_4$ would shift $\Omega_1$ by $2\sum_2T_{12,12}n_2=\tfrac32\varepsilon\Omega_1$. A spring change $\delta K=3\varepsilon\tilde K$ gives the same shift to first order. These pairings are already in $\tilde K$ and are not counted again.

The other orderings do not conserve energy. Four amplitudes of one kind would need a sum of positive frequencies to vanish. One phonon turning into three is excluded because $|\sin(y+z)|<|\sin y|+|\sin z|$ when neither sine vanishes.

**Kinetic equation.** Let $n_k=\langle|a_k|^2\rangle$ and $\Delta=\Omega_1+\Omega_2-\Omega_3-\Omega_4$. The equation $i\dot a_1=\partial H/\partial a_1^*$ couples $n_1$ to the four-point average. I factorise the six-point averages that drive it into pairs (weak coupling, random phases). The four-point average then has an imaginary part proportional to $\sin(\Delta t)/\Delta\to\pi\delta(\Delta)$, and

$$\dot n_1=4\pi\sum|T|^2\delta(\Delta)\,\bigl[n_2n_3n_4+n_1n_3n_4-n_1n_2n_4-n_1n_2n_3\bigr].$$

Now disturb $n_1$ alone and keep its partners at $n_i=k_BT/\Omega_i$. This keeps the loss term of the linearised collision operator, which is the relaxation-time premise. On the energy shell $n_2n_3+n_2n_4-n_3n_4=n_2n_3n_4/n_1$, so the frequencies of the partners cancel:

$$\gamma(k_1)=\frac{9}{16\pi}\,\varepsilon^2\Omega_m\sin^2\frac{k_1}2\;D(k_1),$$

$$D(k_1)=\int_0^{2\pi}\!\!dk_2\int_0^{2\pi}\!\!dk_3\;\delta(s_1+s_2-s_3-s_4),\qquad s_i=\sin\frac{k_i}2 .$$

Solutions with $\{k_3,k_4\}=\{k_1,k_2\}$ are left out, because the bracket in the kinetic equation vanishes on them identically.

**Resonances.** Put $S=k_1+k_2$. If $k_3+k_4=S$, then $s_1+s_2=2\sin\frac S4\cos\frac{k_1-k_2}4$ and the same form for $s_3+s_4$ leave the excluded solutions alone. The scattering is therefore umklapp. For $S<2\pi$, $k_3+k_4=S+2\pi$ and

$$s_3+s_4=2\cos\frac S4\,\cos\frac{k_3-k_4}4 .$$

This has two roots $\pm(k_3-k_4)$ whenever $s_1+s_2<2\cos\frac S4$. Adding their contributions to the $k_3$ integral gives $4/\sqrt{4\cos^2\frac S4-(s_1+s_2)^2}$. With $c_i=\cos(k_i/2)$ this becomes

$$D(k_1)=\int dk_2\,\frac{4}{\sqrt{(c_1+c_2)^2-4s_1s_2}},$$

taken where the radicand is positive. The reflection $k_i\to2\pi-k_i$ gives the same formula for $S>2\pi$.

**Small $k$.** Write $k_1=k$ and $k_2=2\pi-p$. The radicand is then

$$\left(\cos\frac k2-\cos\frac p2\right)^2-4\sin\frac k2\sin\frac p2\;\approx\;\frac{p^4}{64}-kp\qquad(k\ll p\ll1).$$

It turns positive at $p=4k^{1/3}$, which is much larger than $k$ as $k\to0$. Substituting $p=4k^{1/3}u$,

$$D(k)\to 8k^{-1/3}\int_1^\infty\frac{du}{\sqrt{u^4-u}}=\frac83\,B\!\left(\tfrac13,\tfrac12\right)k^{-1/3},$$

where $B$ is the beta function. The region where $p$ is of order one adds a bounded amount. The region $p<k$ contributes for $p<k^3/64$ to leading order and adds $k$. Neither competes with $k^{-1/3}$.

With $\sin^2(k/2)\to k^2/4$ the rate is

$$\boxed{\gamma(k)=A\,k^{5/3},\qquad A=g\,\varepsilon^2\Omega_m,\qquad g=\frac{3}{8\pi}B\!\left(\tfrac13,\tfrac12\right)}$$

The exponent is $2-\tfrac13$: the factor $\sin^2(k/2)$ gives $2$, and the resonance integral $D(k)$ gives $-\tfrac13$. Numerically $g$ = 0.502 and $A$ = 5.43 × 10¹¹ s⁻¹. At $k$ = 0.03, for example, $\gamma$ = 1.57 × 10⁹ s⁻¹, a lifetime of 636 ps. Integrating the full radicand over the branch $p>k$ numerically at this $k$ gives 0.989 times the boxed rate.

## 3. From the rate to the conductivity

The total harmonic heat current is $J=\sum_kv_k\Omega_k|a_k|^2$ with $v_k=a\,d\Omega_k/dk$. For Gaussian amplitudes the variance of $|a_k|^2$ is $(k_BT/\Omega_k)^2$. Letting each fluctuation decay at its rate $\gamma(k)$,

$$\frac{\langle J(t)J(0)\rangle}{N}=(k_BT)^2\int_0^{2\pi}\frac{dk}{2\pi}\,v_k^2\,e^{-\gamma(k)t}.$$

At late times the modes near $k=0$ and $k=2\pi$ survive, both with $v_k^2\to c^2$. Together they give

$$\frac{\langle J(t)J(0)\rangle}{N}\to(k_BT)^2\,\frac{c^2}{\pi}\,\Gamma\!\left(\tfrac85\right)(At)^{-3/5}.$$

The Green–Kubo formula for a chain of length $Na$ is

$$\kappa=\frac1{k_BT^2Na}\int_0^{t_N}\langle J(t)J(0)\rangle\,dt .$$

The time integral of $t^{-3/5}$ is $\tfrac52t_N^{2/5}$. With $t_N=Na/c$ and $A=2g\varepsilon^2c/a$ the leading term for large $At_N$ is

$$\boxed{\kappa_N=\frac{5\,\Gamma(8/5)}{2\pi}\;k_Bc\;(2g\varepsilon^2)^{-3/5}\,N^{2/5}}$$

The unit comes out right: $k_Bc$ is (J/K)(m/s) = W m/K, and the other factors are pure numbers.

| $N$ | length $Na$ (µm) | $t_N$ (ns) | $\kappa_N$ (W m/K) |
|---|---|---|---|
| 10000 | 3.00 | 0.658 | 1.32 × 10⁻¹⁷ |
| 100000 | 30.0 | 6.58 | 3.31 × 10⁻¹⁷ |

The conductivity of a tenfold longer chain is larger by the factor $10^{2/5}$, which is 2.51.

**Is the small-$k$ form the right one here?** The mode with $\gamma(k)t_N=1$ sits at $k_N=(At_N)^{-3/5}$. For the shorter chain this is 0.0294, well inside the zone, and $t_N$ is more than a hundred times $t_{\rm kin}$. Both conditions improve with $N$, since $k_N\propto N^{-3/5}$ and $t_N\propto N$.

## What the result rests on

- **Kinetic limit:** small $\varepsilon$ at fixed $\varepsilon^2\Omega_mt$, and then large $\varepsilon^2\Omega_mt$. The derivation makes no statement about $N\to\infty$ at fixed $\varepsilon$.
- **Relaxation-time premise:** each mode decays by its loss term.
- **Cutoff:** replacing $t_N$ by a fixed multiple $\lambda t_N$ multiplies $\kappa_N$ by $\lambda^{2/5}$ and leaves the exponent at $2/5$.